**Impact-ionization threshold in direct parabolic bands**

The program tests the result $E_{th}=E_g(2m_e+m_h)/(m_e+m_h)$, where $E_g$ is the gap, $m_e$ and $m_h$ are the electron and hole masses, and $E_{th}$ is the least kinetic energy above the conduction edge. It minimizes the initial energy numerically under energy and momentum conservation, and asserts agreement with the formula for three mass ratios, together with equal final velocities. Among 300,000 random final states for equal masses, none is affordable at 0.98 of the threshold energy, while 120 are at 1.10 of it. For equal-mass nonparabolic bands, the program asserts the formula for the raised threshold at three strengths of nonparabolicity. For the symmetric two-band dispersion it asserts, at three wave vectors, that the process remains forbidden. With rough monolayer MoS₂ parameters the parabolic threshold is 3.20 eV, but its wave vector is close to the K–M distance, so the number illustrates the model and does not predict a device threshold. The remaining output gives rough estimates for phonon assistance, exciton binding, field effects, occupation, heating, mass uncertainty and scattering. Two of them need care. The field energy of 0.112 eV comes from band curvature alone; at threshold the energy mismatch also changes linearly in time, which gives a larger scale of about 0.26 eV. The collision-free chance of 5.6 × 10⁻⁸ assumes a constant mean free path; with a constant scattering time it would be about 0.05.

## Verification by program

```python
"""
Result under test: in direct, isotropic, parabolic bands the least kinetic
energy with which a conduction electron can create an electron-hole pair is
    E_th = Eg (2 me + mh) / (me + mh),      3 Eg / 2 for equal masses.
Eg: gap; me, mh: electron and hole masses in free-electron masses.
Energies are counted from the conduction edge, wave vectors from the extremum.
In the tests k is scaled so that a parabolic band has energy k^2 / mass.
Nonparabolic bands obey E (1 + alpha E) = k^2 / mass, and a = alpha Eg.
The MoS2 inputs are rough typical values, not measured results.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(7)


def threshold_formula(gap, m_start, m_other):
    return gap * (2 * m_start + m_other) / (m_start + m_other)


def band_energy(k_squared, mass, alpha=0.0):
    s = k_squared / mass
    return 2 * s / (1 + np.sqrt(1 + 4 * alpha * s))


def cheapest_final(k_in, masses, alpha=0.0):
    """Numerical minimum of the final kinetic energy at fixed total k (2D)."""
    total = np.array([k_in, 0.0])
    count = len(masses)

    def energy(x):
        free = x.reshape(count - 1, 2)
        vectors = np.vstack([free, total - free.sum(axis=0)])
        return sum(band_energy(v @ v, m, alpha)
                   for v, m in zip(vectors, masses))

    start = rng.normal(size=2 * (count - 1)) * 0.3
    return minimize(energy, start, method="BFGS").fun


def threshold_numeric(gap, m_start, final_masses, alpha=0.0):
    """Energy at which the cheapest final state first becomes affordable."""
    def surplus(k):
        return (band_energy(k * k, m_start, alpha) - gap
                - cheapest_final(k, final_masses, alpha))
    k_root = brentq(surplus, 0.0, 6 * np.sqrt(gap * m_start), xtol=1e-9)
    return band_energy(k_root**2, m_start, alpha)


def constrained_minimum(gap, me, mh):
    """Minimize the initial energy over all k, with energy conserved."""
    def split(x):
        k1, k2, kv = x.reshape(3, 2)
        return k1, k2, kv, k1 + k2 - kv

    def initial(x):
        ki = split(x)[3]
        return ki @ ki / me

    def balance(x):
        k1, k2, kv, ki = split(x)
        return ki @ ki / me - gap - (k1 @ k1 + k2 @ k2) / me - kv @ kv / mh

    best = None
    for _ in range(12):
        trial = minimize(initial, rng.normal(size=6), method="SLSQP",
                         constraints={"type": "eq", "fun": balance},
                         options={"ftol": 1e-12, "maxiter": 500})
        if trial.success and abs(balance(trial.x)) < 1e-7:
            if best is None or trial.fun < best.fun:
                best = trial
    assert best is not None
    return best.fun, split(best.x)


# Kinetic energy splits into common motion plus a sum of squares.
p1, p2, p3 = sp.symbols("p1 p2 p3", real=True)
se, sh = sp.symbols("me mh", positive=True)
common_v = (p1 + p2 + p3) / (2 * se + sh)
parts = [(p1, se), (p2, se), (p3, sh)]
kinetic = sum(p**2 / (2 * m) for p, m in parts)
relative = sum(m * (p / m - common_v)**2 / 2 for p, m in parts)
common = (p1 + p2 + p3)**2 / (2 * (2 * se + sh))
assert sp.simplify(kinetic - common - relative) == 0

# Direct constrained minimization for several mass ratios, unit gap.
ratio_rows = []
for ratio in (0.25, 1.0, 4.0):
    found, (k1, k2, kv, ki) = constrained_minimum(1.0, 1.0, ratio)
    assert abs(found - threshold_formula(1.0, 1.0, ratio)) < 1e-5
    shared_velocity = ki / (2 + ratio)
    for velocity in (k1, k2, -kv / ratio):
        assert np.allclose(velocity, shared_velocity, atol=1e-3)
    ratio_rows.append((ratio, found))
assert abs(ratio_rows[1][1] - 1.5) < 1e-5
assert abs(threshold_numeric(1.0, 1.0, (1, 1, 1e4)) - 1) < 1e-3
assert abs(threshold_numeric(1.0, 1.0, (1, 1, 1e-3)) - 2) < 2e-3


# Random final states: none affordable below threshold, some above it.
def affordable_count(energy, draws=300000):
    k = np.sqrt(energy)
    a1 = rng.uniform(-k, k, size=(draws, 2))
    a2 = rng.uniform(-k, k, size=(draws, 2))
    hole = np.array([k, 0.0]) - a1 - a2
    cost = 1 + (a1**2 + a2**2 + hole**2).sum(axis=1)
    return int(np.count_nonzero(cost <= energy))


count_below = affordable_count(0.98 * 1.5)
count_above = affordable_count(1.10 * 1.5)
count_far = affordable_count(2.00 * 1.5)
assert count_below == 0 and count_above > 0 and count_far > count_above

# Equal-mass nonparabolic bands: finite threshold for a < 1, none at a = 1.
nonparabolic_rows = []
for a in (0.1, 0.3, 0.5):
    found = threshold_numeric(1.0, 1.0, (1, 1, 1), alpha=a)
    assert abs(found - (3 - a) / (2 * (1 - a))) < 1e-4
    nonparabolic_rows.append((a, found))
dirac_rows = []
for k in (1.0, 3.0, 10.0):
    final = cheapest_final(k, (1, 1, 1), alpha=1.0)
    assert abs(final - 3 * band_energy((k / 3)**2, 1, 1.0)) < 1e-5
    deficit = 1 + final - band_energy(k * k, 1, 1.0)
    assert deficit > 0
    dirac_rows.append((k, deficit))

# Worked example: monolayer MoS2, rough typical inputs.
gap, me, mh = 2.2, 0.50, 0.60            # eV, m0, m0
lattice = 0.316                          # nm
field_MV_cm = 1.0
field = field_MV_cm * 0.1                # V/nm
temperature = 300.0                      # K
mobility = 50.0                          # cm2/Vs
density_cm2 = 1e13                       # cm^-2
phonon, binding = 0.05, 0.40             # eV
gap_slope, heating = 0.4e-3, 100.0       # eV/K, K
hb2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
kT = const.k * temperature / const.e

e_th = threshold_formula(gap, me, mh)
h_th = threshold_formula(gap, mh, me)
assert abs(threshold_numeric(gap, me, (me, me, mh)) - e_th) < 1e-4
assert abs(threshold_numeric(gap, mh, (mh, mh, me)) - h_th) < 1e-4
total_mass = 2 * me + mh
electron_final = e_th * (me / total_mass)**2
hole_final = e_th * me * mh / total_mass**2
assert abs(gap + 2 * electron_final + hole_final - e_th) < 1e-12
k_th = np.sqrt(me * e_th / hb2)
length = e_th / field

# Distance from K to M, from the reciprocal lattice itself.
cell = lattice * np.array([[1, 0], [-0.5, np.sqrt(3) / 2]])
b1, b2 = 2 * np.pi * np.linalg.inv(cell).T
k_to_m = np.linalg.norm((b1 + b2) / 3 - b1 / 2)
two_band_energy = band_energy(hb2 * k_th**2, me, 1 / gap)

# A bound pair moves as one particle of mass me + mh.
exciton_th = threshold_numeric(gap - binding, me, (me, me + mh))
assert abs(exciton_th - threshold_formula(gap - binding, me, mh)) < 1e-4

reduced = me * mh / (me + mh)
field_energy = (hb2 * field**2 / reduced)**(1 / 3)
decay = quad(lambda u: np.sqrt(2 * reduced * u * (1 - u / gap) / hb2),
             0, gap)[0]
tunnel_exponent = 2 * decay / field

# Two-dimensional electron gas, fourfold spin and valley degeneracy.
fermi = 4 * np.pi * hb2 * density_cm2 * 1e-14 / (4 * me)
chemical = kT * np.log(np.expm1(fermi / kT))
blocking = 1 / (1 + np.exp((electron_final - chemical) / kT))
heating_shift = -threshold_formula(gap_slope * heating, me, mh)
light_hole = threshold_formula(gap, me, 0.8 * mh)
heavy_hole = threshold_formula(gap, me, 1.2 * mh)

mass_kg = me * const.m_e
scatter_time = mass_kg * mobility * 1e-4 / const.e
thermal_speed = np.sqrt(2 * const.k * temperature / mass_kg)
free_path = scatter_time * thermal_speed * 1e9
lucky = np.exp(-length / free_path)

print("General tests (unit gap)")
for ratio, value in ratio_rows:
    print(f"mh/me = {ratio:.2f}: minimized E_th/Eg = {value:.4f}")
print(f"affordable draws at 0.98 E_th: {count_below} of 300000")
print(f"affordable draws at 1.10 E_th: {count_above} of 300000")
print(f"affordable draws at 2.00 E_th: {count_far} of 300000")
for a, value in nonparabolic_rows:
    print(f"alpha*Eg = {a:.1f}, equal masses: E_th/Eg = {value:.4f}")
for k, value in dirac_rows:
    print(f"alpha*Eg = 1, scaled k = {k:.0f}: deficit/Eg = {value:.4f}")
print("Monolayer MoS2, rough inputs")
print(f"gap = {gap:.2f} eV; me = {me:.2f} m0; mh = {mh:.2f} m0")
print(f"lattice constant = {lattice:.3f} nm")
print(f"field = {field_MV_cm:.1f} MV/cm; temperature = {temperature:.0f} K")
print(f"mobility = {mobility:.0f} cm2/Vs; density = {density_cm2:.0e} cm^-2")
print(f"phonon = {phonon:.2f} eV; exciton binding = {binding:.2f} eV")
print(f"gap decrease = {gap_slope*1e3:.1f} meV/K; heating = {heating:.0f} K")
print("Parabolic-band results")
print(f"electron threshold = {e_th:.3f} eV")
print(f"electron threshold / gap = {e_th/gap:.4f}")
print(f"hole threshold = {h_th:.3f} eV")
print(f"each final electron = {electron_final:.4f} eV")
print(f"final hole = {hole_final:.4f} eV")
print(f"hbar^2/(2 m0) = {hb2:.5f} eV nm^2")
print(f"threshold wave vector = {k_th:.3f} nm^-1")
print(f"loss-free acceleration length = {length:.1f} nm")
print("Rough estimates of neglected effects")
print(f"K-M distance = {k_to_m:.3f} nm^-1")
print(f"threshold k / K-M distance = {k_th/k_to_m:.3f}")
print(f"two-band energy at threshold k = {two_band_energy:.3f} eV")
print(f"phonon-emission threshold = {gap+phonon:.3f} eV")
print(f"threshold with bound pair = {exciton_th:.3f} eV")
print(f"field energy scale, curvature term only = {field_energy:.3f} eV")
print(f"interband tunnelling exponent = {tunnel_exponent:.1f}")
print(f"thermal energy kT = {kT:.4f} eV")
print(f"chemical potential = {chemical:.4f} eV")
print(f"occupation of final electron state = {blocking:.1e}")
print(f"threshold shift on heating = {heating_shift:.3f} eV")
print(f"threshold, hole mass -20% = {light_hole:.3f} eV")
print(f"threshold, hole mass +20% = {heavy_hole:.3f} eV")
print(f"low-field mean free path = {free_path:.2f} nm")
print(f"collision-free chance, constant mean free path = {lucky:.1e}")
print("all assertions hold")
```

It prints:

```
General tests (unit gap)
mh/me = 0.25: minimized E_th/Eg = 1.8000
mh/me = 1.00: minimized E_th/Eg = 1.5000
mh/me = 4.00: minimized E_th/Eg = 1.2000
affordable draws at 0.98 E_th: 0 of 300000
affordable draws at 1.10 E_th: 120 of 300000
affordable draws at 2.00 E_th: 3335 of 300000
alpha*Eg = 0.1, equal masses: E_th/Eg = 1.6111
alpha*Eg = 0.3, equal masses: E_th/Eg = 1.9286
alpha*Eg = 0.5, equal masses: E_th/Eg = 2.5000
alpha*Eg = 1, scaled k = 1: deficit/Eg = 0.6847
alpha*Eg = 1, scaled k = 3: deficit/Eg = 0.3127
alpha*Eg = 1, scaled k = 10: deficit/Eg = 0.0994
Monolayer MoS2, rough inputs
gap = 2.20 eV; me = 0.50 m0; mh = 0.60 m0
lattice constant = 0.316 nm
field = 1.0 MV/cm; temperature = 300 K
mobility = 50 cm2/Vs; density = 1e+13 cm^-2
phonon = 0.05 eV; exciton binding = 0.40 eV
gap decrease = 0.4 meV/K; heating = 100 K
Parabolic-band results
electron threshold = 3.200 eV
electron threshold / gap = 1.4545
hole threshold = 3.400 eV
each final electron = 0.3125 eV
final hole = 0.3750 eV
hbar^2/(2 m0) = 0.03810 eV nm^2
threshold wave vector = 6.480 nm^-1
loss-free acceleration length = 32.0 nm
Rough estimates of neglected effects
K-M distance = 6.628 nm^-1
threshold k / K-M distance = 0.978
two-band energy at threshold k = 1.772 eV
phonon-emission threshold = 2.250 eV
threshold with bound pair = 2.618 eV
field energy scale, curvature term only = 0.112 eV
interband tunnelling exponent = 97.0
thermal energy kT = 0.0259 eV
chemical potential = 0.0109 eV
occupation of final electron state = 8.6e-06
threshold shift on heating = -0.058 eV
threshold, hole mass -20% = 3.322 eV
threshold, hole mass +20% = 3.102 eV
low-field mean free path = 1.92 nm
collision-free chance, constant mean free path = 5.6e-08
all assertions hold
```
